# Apparent Vaporisation Enthalpy of a Liquid with Monomer and Dimer Vapour: a numerical check

```python
"""Apparent vaporisation enthalpy of a liquid whose vapour holds monomer and dimer.

Result under test (ideal vapour, negligible liquid volume):
    H_app = -R d ln P / d(1/T) = (p1*dH1 + p2*dH2) / (p1 + p2)
P        total vapour pressure, p1 and p2 partial pressures of monomer and dimer
dH1      enthalpy of A(l) -> A(g), per mole of monomer
dH2      enthalpy of 2 A(l) -> A2(g), per mole of dimer molecules
nbar     mean number of formula units A per vapour molecule
With liquid molar volume v the left side becomes H_app*(1 - nbar*v*P/(R*T)).
The reference side makes the Helmholtz energy of a sealed vessel stationary,
using numerical derivatives, and reads pressure and heat from that energy.
SI units are used inside; the example has rough values typical of formic acid.
"""
import numpy as np
from mpmath import mp, mpf, log, exp
from scipy import constants

mp.dps = 40
R = mpf(constants.R)
TORR = mpf(constants.torr)
T_REF = mpf("298.15")
P_STANDARD = mpf(100000)
TOTAL_UNITS = mpf(1)          # moles of A in the vessel
VESSEL = mpf("0.002")         # vessel volume, m^3
UNITS = (1, 2)                # formula units in monomer and dimer


def make_case(p_ref, enthalpy, cp_gas, c_liquid, v_liquid):
    return dict(p=[mpf(x) for x in p_ref], H=[mpf(x) for x in enthalpy],
                cp=[mpf(x) for x in cp_gas], cL=mpf(c_liquid), v=mpf(v_liquid))


def helmholtz(case, moles, T, V):
    """Liquid (incompressible) plus ideal-gas mixture of monomer and dimer."""
    liquid = TOTAL_UNITS - moles[0] - 2 * moles[1]
    gas_volume = V - liquid * case["v"]
    total = liquid * case["cL"] * (T - T_REF - T * log(T / T_REF))
    for i in range(2):
        s_ref = case["H"][i] / T_REF + R * log(case["p"][i] / P_STANDARD)
        h = case["H"][i] + case["cp"][i] * (T - T_REF)
        s = s_ref + case["cp"][i] * log(T / T_REF)
        p = moles[i] * R * T / gas_volume
        total += moles[i] * (h - T * s + R * T * (log(p / P_STANDARD) - 1))
    return total


def equilibrium(case, T, V=VESSEL):
    """Stationary point of the Helmholtz energy over the two gas amounts."""
    x = [log(p * V / (R * T_REF)) for p in case["p"]]
    step = mpf("1e-12")
    for _ in range(80):
        gradient = []
        for i in range(2):
            up, down = list(x), list(x)
            up[i] += step
            down[i] -= step
            diff = (helmholtz(case, [exp(y) for y in up], T, V)
                    - helmholtz(case, [exp(y) for y in down], T, V))
            gradient.append(diff / (2 * step * exp(x[i]) * R * T))
        x = [x[i] - gradient[i] for i in range(2)]
        if max(abs(g) for g in gradient) < mpf("1e-22"):
            break
    else:
        raise RuntimeError("equilibrium search did not converge")
    moles = [exp(y) for y in x]
    assert moles[0] + 2 * moles[1] < TOTAL_UNITS, "no liquid left"
    return moles


def total_pressure(case, T):
    """Mechanical definition: minus dF/dV at fixed amounts."""
    moles = equilibrium(case, T)
    dV = VESSEL * mpf("1e-12")
    return -(helmholtz(case, moles, T, VESSEL + dV)
             - helmholtz(case, moles, T, VESSEL - dV)) / (2 * dV)


def partial_pressures(case, T):
    moles = equilibrium(case, T)
    liquid = TOTAL_UNITS - moles[0] - 2 * moles[1]
    return [n * R * T / (VESSEL - liquid * case["v"]) for n in moles]


def vant_hoff(quantity, T):
    """-R d ln(quantity) / d(1/T) by central difference."""
    u = 1 / T
    du = u * mpf("1e-8")
    return -R * (log(quantity(1 / (u + du))) - log(quantity(1 / (u - du)))) / (2 * du)


def entropy(case, moles, T, V):
    dT = T * mpf("1e-12")
    return -(helmholtz(case, moles, T + dT, V)
             - helmholtz(case, moles, T - dT, V)) / (2 * dT)


def calorimetric_heat(case, T):
    """Heat per mole of A evaporated when the vessel expands isothermally."""
    V2 = VESSEL * mpf("1.1")
    before, after = equilibrium(case, T), equilibrium(case, T, V2)
    heat = T * (entropy(case, after, T, V2) - entropy(case, before, T, VESSEL))
    return heat / (after[0] - before[0] + 2 * (after[1] - before[1]))


def species_enthalpies(case, T, P):
    return [case["H"][i] + case["cp"][i] * (T - T_REF)
            - UNITS[i] * (case["cL"] * (T - T_REF) + P * case["v"]) for i in range(2)]


def weighted_mean(weights, values):
    return sum(w * x for w, x in zip(weights, values)) / sum(weights)


def close(a, b, relative):
    return abs(a - b) <= relative * abs(b)


# Rough example values
p_ref = [10 * TORR, 30 * TORR]
dH1, D = mpf(46000), mpf(60000)
dH2 = 2 * dH1 - D
cp_gas, c_liquid, v_liquid = (45, 100), 100, mpf("38e-6")
ideal = make_case(p_ref, (dH1, dH2), cp_gas, c_liquid, 0)
full = make_case(p_ref, (dH1, dH2), cp_gas, c_liquid, v_liquid)
weak = make_case((200000, 50000), (30000, 48000), (60, 130), 110, "60e-6")

# Theorem, liquid-volume correction and calorimetric relation
for case in (ideal, full, weak):
    for T in (mpf("288.15"), T_REF, mpf("308.15")):
        p = partial_pressures(case, T)
        P = total_pressure(case, T)
        assert close(sum(p), P, 1e-12)
        slope = vant_hoff(lambda t: total_pressure(case, t), T)
        mean = weighted_mean(p, species_enthalpies(case, T, P))
        nbar = weighted_mean(p, UNITS)
        correction = nbar * case["v"] * P / (R * T)
        heat = calorimetric_heat(case, T)
        assert close(slope * (1 - correction), mean, 1e-10)
        assert close(heat, mean / nbar, 1e-10)
        assert close(slope * (1 - correction), nbar * heat, 1e-10)

# The liquid-volume term is needed at high pressure and negligible in the example
P_weak = total_pressure(weak, T_REF)
slope_weak = vant_hoff(lambda t: total_pressure(weak, t), T_REF)
mean_weak = weighted_mean(partial_pressures(weak, T_REF),
                          species_enthalpies(weak, T_REF, P_weak))
assert slope_weak / mean_weak - 1 > 0.005
H_app = weighted_mean(p_ref, (dH1, dH2))
H_full = vant_hoff(lambda t: total_pressure(full, t), T_REF)
assert close(H_full, H_app, 5e-4)

# Tempting wrong averages fail against the directly computed slope
H_slope = vant_hoff(lambda t: total_pressure(ideal, t), T_REF)
wrong_per_unit = weighted_mean(p_ref, (dH1, dH2 / 2))
wrong_weights = weighted_mean((p_ref[0], 2 * p_ref[1]), (dH1, dH2))
assert close(H_slope, H_app, 1e-10)
assert abs(wrong_per_unit - H_slope) > 5000
assert abs(wrong_weights - H_slope) > 1000


# Dimer bond enthalpy and direction in which the composition moves
def dissociation_constant(T):
    p = partial_pressures(ideal, T)
    return p[0] ** 2 / p[1]


assert close(vant_hoff(dissociation_constant, T_REF), D, 1e-10)
for case in (ideal, weak):
    cold = partial_pressures(case, T_REF - 5)
    warm = partial_pressures(case, T_REF + 5)
    monomer_rises = warm[0] / sum(warm) > cold[0] / sum(cold)
    bond = 2 * case["H"][0] - case["H"][1]
    assert monomer_rises == (bond > case["H"][0])

# Temperature derivative of the apparent enthalpy
w = [p / sum(p_ref) for p in p_ref]
delta_cp = [cp_gas[i] - UNITS[i] * c_liquid for i in range(2)]
cp_part = weighted_mean(w, delta_cp)
mixing_part = w[0] * w[1] * (dH1 - dH2) ** 2 / (R * T_REF ** 2)
dT = mpf("0.01")
numeric_rate = (vant_hoff(lambda t: total_pressure(ideal, t), T_REF + dT)
                - vant_hoff(lambda t: total_pressure(ideal, t), T_REF - dT)) / (2 * dT)
assert close(numeric_rate, cp_part + mixing_part, 1e-5)

# Straight-line fit over the range of source temperatures
fit_T = np.linspace(288.15, 318.15, 7)
fit_x = 1 / fit_T - np.mean(1 / fit_T)
fit_y = np.array([float(log(total_pressure(ideal, mpf(float(t))))) for t in fit_T])
line = np.polyfit(fit_x, fit_y, 1)
H_fit = -float(R) * line[0]
fit_error = np.max(np.abs(np.expm1(fit_y - np.polyval(line, fit_x))))

# Source heating
nbar = weighted_mean(p_ref, UNITS)
H_cal = calorimetric_heat(ideal, T_REF)
flow = mpf("1e-3") / 60
power, power_wrong = flow * H_cal, flow * H_app
stored = 2
cooling = power / (stored * c_liquid) * 60
sensitivity = H_app / (R * T_REF ** 2)

# Effects outside the simple model
B_ref = mpf("-500e-6")


def nonideal_pressure(T):
    P_ideal = total_pressure(ideal, T)
    B = B_ref * (T_REF / T) ** 3
    P = P_ideal
    for _ in range(40):
        P = P_ideal * exp(-B * P / (R * T))
    return P


shift_volume = H_full - H_app
shift_nonideal = vant_hoff(nonideal_pressure, T_REF) - H_app
shift_foreign = vant_hoff(lambda t: total_pressure(ideal, t) + TORR, T_REF) - H_app
constant_H = make_case(p_ref, (dH1, dH2), (c_liquid, 2 * c_liquid), c_liquid, 0)
T_hot = mpf("318.15")
H_hot_constant = vant_hoff(lambda t: total_pressure(constant_H, t), T_hot)
P_hot_error = total_pressure(constant_H, T_hot) / total_pressure(ideal, T_hot) - 1


def show(label, value, unit, digits=3):
    print(f"{label}: {float(value):.{digits}f} {unit}".rstrip())


print("INPUTS (rough values typical of formic acid)")
show("reference temperature", T_REF, "K", 2)
show("monomer partial pressure p1", p_ref[0] / TORR, "Torr", 1)
show("dimer partial pressure p2", p_ref[1] / TORR, "Torr", 1)
show("dH1 per mole monomer", dH1 / 1000, "kJ/mol", 1)
show("dimer dissociation enthalpy D", D / 1000, "kJ/mol", 1)
show("heat capacity, liquid", c_liquid, "J/(mol K)", 0)
show("heat capacity, monomer gas", cp_gas[0], "J/(mol K)", 0)
show("heat capacity, dimer gas", cp_gas[1], "J/(mol K)", 0)
show("liquid molar volume", v_liquid * 10 ** 6, "cm3/mol", 0)
print("RESULTS AT THE REFERENCE TEMPERATURE")
show("total pressure", sum(p_ref) / TORR, "Torr", 1)
show("monomer weight w1", w[0], "", 3)
show("dimer weight w2", w[1], "", 3)
show("dH2 per mole dimer", dH2 / 1000, "kJ/mol", 1)
show("H_app from weighted mean", H_app / 1000, "kJ/mol")
show("H_app from slope of ln P, sealed vessel", H_slope / 1000, "kJ/mol")
show("wrong mean, dimer enthalpy per mole A", wrong_per_unit / 1000, "kJ/mol")
show("wrong mean, formula-unit weights", wrong_weights / 1000, "kJ/mol")
show("nbar", nbar, "", 3)
show("calorimetric heat per mole A", H_cal / 1000, "kJ/mol")
show("dH_app/dT, heat-capacity part", cp_part, "J/(mol K)", 2)
show("dH_app/dT, composition part", mixing_part, "J/(mol K)", 2)
show("dH_app/dT, total", cp_part + mixing_part, "J/(mol K)", 2)
print("SOURCE TEMPERATURES: T/K, p1/Torr, p2/Torr, P/Torr, w1, H_app/(kJ/mol)")
for T in (mpf("288.15"), T_REF, T_hot):
    p = partial_pressures(ideal, T)
    H = vant_hoff(lambda t: total_pressure(ideal, t), T)
    row = (T, p[0] / TORR, p[1] / TORR, sum(p) / TORR, p[0] / sum(p), H / 1000)
    print("  {:.2f}  {:.2f}  {:.2f}  {:.2f}  {:.4f}  {:.3f}".format(*map(float, row)))
show("H from straight-line fit, 288.15 to 318.15 K", H_fit / 1000, "kJ/mol")
show("largest pressure misfit of that line", 100 * fit_error, "%", 3)
print("SOURCE HEATING")
show("delivery of formula units", flow * 60 * 1000, "mmol/min", 1)
show("heating power needed", power, "W")
show("power if H_app is used per mole A", power_wrong, "W")
show("liquid in source", stored, "mol", 0)
show("initial cooling rate without heating", cooling, "K/min")
show("relative pressure change per kelvin", 100 * sensitivity, "%/K", 2)
print("NEGLECTED EFFECTS")
show("liquid volume, shift of H_app", shift_volume, "J/mol", 1)
show("assumed second virial coefficient", B_ref * 10 ** 6, "cm3/mol (as T^-3)", 0)
show("gas non-ideality, shift of H_app", shift_nonideal, "J/mol", 1)
show("1 Torr foreign gas, shift of H_app", shift_foreign, "J/mol", 1)
show("H_app at 318.15 K with constant dH1, dH2", H_hot_constant / 1000, "kJ/mol")
show("pressure error at 318.15 K from constant dH", 100 * P_hot_error, "%", 2)
show("high-pressure test case, total pressure", P_weak / 1000, "kPa", 1)
show("its liquid-volume effect on H_app", 100 * (slope_weak / mean_weak - 1), "%", 2)
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough values typical of formic acid)
reference temperature: 298.15 K
monomer partial pressure p1: 10.0 Torr
dimer partial pressure p2: 30.0 Torr
dH1 per mole monomer: 46.0 kJ/mol
dimer dissociation enthalpy D: 60.0 kJ/mol
heat capacity, liquid: 100 J/(mol K)
heat capacity, monomer gas: 45 J/(mol K)
heat capacity, dimer gas: 100 J/(mol K)
liquid molar volume: 38 cm3/mol
RESULTS AT THE REFERENCE TEMPERATURE
total pressure: 40.0 Torr
monomer weight w1: 0.250
dimer weight w2: 0.750
dH2 per mole dimer: 32.0 kJ/mol
H_app from weighted mean: 35.500 kJ/mol
H_app from slope of ln P, sealed vessel: 35.500 kJ/mol
wrong mean, dimer enthalpy per mole A: 23.500 kJ/mol
wrong mean, formula-unit weights: 34.000 kJ/mol
nbar: 1.750
calorimetric heat per mole A: 20.286 kJ/mol
dH_app/dT, heat-capacity part: -88.75 J/(mol K)
dH_app/dT, composition part: 49.72 J/(mol K)
dH_app/dT, total: -39.03 J/(mol K)
SOURCE TEMPERATURES: T/K, p1/Torr, p2/Torr, P/Torr, w1, H_app/(kJ/mol)
  288.15  5.23  19.03  24.26  0.2156  35.922
  298.15  10.00  30.00  40.00  0.2500  35.500
  318.15  31.67  65.88  97.55  0.3247  34.837
H from straight-line fit, 288.15 to 318.15 K: 35.348 kJ/mol
largest pressure misfit of that line: 0.305 %
SOURCE HEATING
delivery of formula units: 1.0 mmol/min
heating power needed: 0.338 W
power if H_app is used per mole A: 0.592 W
liquid in source: 2 mol
initial cooling rate without heating: 0.101 K/min
relative pressure change per kelvin: 4.80 %/K
NEGLECTED EFFECTS
liquid volume, shift of H_app: 4.5 J/mol
assumed second virial coefficient: -500 cm3/mol (as T^-3)
gas non-ideality, shift of H_app: 27.6 J/mol
1 Torr foreign gas, shift of H_app: -865.9 J/mol
H_app at 318.15 K with constant dH1, dH2: 36.511 kJ/mol
pressure error at 318.15 K from constant dH: 2.14 %
high-pressure test case, total pressure: 251.8 kPa
its liquid-volume effect on H_app: 0.74 %
finished without a failed check
```
